**Gate admittance of a resistive channel and the split C-V density error**

The program tests Y = jωC_t tanh(z)/z with z² = jωτ and τ = CL²/(4σ), for a channel grounded at both ends. Here C is the gate capacitance per area, C_t the total capacitance, L the channel length and σ the sheet conductance. It asserts agreement with a discrete resistor-capacitor network, including the low- and high-frequency limits, a floating contact and added contact resistance. A nonlinear time-domain solution at 5 mV amplitude is required to match the linear formula within 0.3%. A simulated gate-voltage sweep is required to match the apparent-density integral within 0.2%, and quadrature must reproduce the factor π/6 in the saturated density deficit for constant capacitance and mobility. For the rough MoS₂ example at 1 MHz and 4×10¹² cm⁻², the output shows a capacitance loss of 2.7% but an integrated density 20% too low. The apparent mobility is then 37.5 cm²/Vs instead of 30 cm²/Vs.

## Numerical verification

```python
"""
Gate admittance of a uniform resistive channel grounded at both ends.
Result under test:  Y = j*omega*C*W*L * tanh(z)/z,  z^2 = j*omega*tau,
                    tau = C*L^2/(4*sigma).
C: gate capacitance per area (oxide in series with quantum capacitance),
sigma = e*n*mu: sheet conductance, L, W: channel length and width.
F(omega*tau) = Re[tanh(z)/z] is the apparent parallel capacitance ratio.
Also tested: the carrier density obtained from a split C-V integration is
integral F dn. For constant C and mu its saturated deficit is
(pi/6)*omega*C*L^2/(4*e*mu).
The example uses rough typical values for a monolayer MoS2 transistor.
SI units inside; engineering units in the printed output.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

e, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
temperature = 300.0
v_thermal = const.k * temperature / e
length, width = 40e-6, 40e-6
mobility = 30e-4
oxide_thickness, oxide_permittivity = 20e-9, 8.0
mass, degeneracy = 0.5 * m0, 4
c_oxide = oxide_permittivity * eps0 / oxide_thickness
n_band = degeneracy * mass * e * v_thermal / (2 * np.pi * hbar**2)
n_work = 4e16
CM2 = 1e-4  # one square centimetre in square metres


def fermi_voltage(n):
    return v_thermal * np.log(np.expm1(n / n_band))


def gate_voltage(n):
    return fermi_voltage(n) + e * n / c_oxide


def density(voltage):
    def mismatch(eta):
        n = n_band * np.logaddexp(0.0, eta)
        return v_thermal * eta + e * n / c_oxide - voltage
    eta = brentq(mismatch, -40.0, voltage / v_thermal + 1e-6, xtol=1e-12)
    return n_band * np.logaddexp(0.0, eta)


def capacitance(n):
    c_quantum = e * n_band / v_thermal * (-np.expm1(-n / n_band))
    return c_oxide * c_quantum / (c_oxide + c_quantum)


def response(w):
    """tanh(z)/z with z^2 = j*w, where w = omega*tau."""
    z = np.sqrt(1j * w)
    return np.tanh(z) / z


def omega_tau(n, freq, mu=mobility):
    return 2 * np.pi * freq * capacitance(n) * length**2 / (4 * e * n * mu)


def network(sigma, c_area, omega, cells=400, r_contact=0.0, drain=True):
    """Nodal solution of a discrete RC channel for a unit gate voltage."""
    dx = length / cells
    link = sigma * width / dx
    edge = 1.0 / (0.5 / link + r_contact)
    y_cell = 1j * omega * c_area * width * dx
    bands = np.zeros((3, cells), complex)
    bands[0, 1:] = -link
    bands[2, :-1] = -link
    bands[1] = 2 * link + y_cell
    bands[1, 0] = link + edge + y_cell
    bands[1, -1] = link + (edge if drain else 0.0) + y_cell
    v = solve_banded((1, 1), bands, np.full(cells, y_cell))
    return np.sum(y_cell * (1 - v)), v


def transient_response(n_bias, amplitude, freq, cells=80):
    """Complex charge response per area from the nonlinear channel equation."""
    unit = 1e16
    dx = length / cells
    v_bias = gate_voltage(n_bias)
    slope = capacitance(n_bias) / e

    def rate(t, scaled):
        n = scaled * unit
        dv = amplitude * np.sin(2 * np.pi * t)
        u = gate_voltage(n)
        n_contact = n_bias + slope * dv
        flux = np.empty(cells + 1)
        flux[1:-1] = mobility * 0.5 * (n[1:] + n[:-1]) * np.diff(u) / dx
        v_now = v_bias + dv
        flux[0] = mobility * 0.5 * (n[0] + n_contact) * (u[0] - v_now) * 2 / dx
        flux[-1] = mobility * 0.5 * (n[-1] + n_contact) * (v_now - u[-1]) * 2 / dx
        return np.diff(flux) / dx / freq / unit

    times = 4 + np.arange(64) / 64
    run = solve_ivp(rate, (0, 5), np.full(cells, n_bias / unit), method="LSODA",
                    t_eval=times, rtol=1e-8, atol=1e-10, lband=1, uband=1,
                    max_step=0.02)
    assert run.success
    mean_n = run.y.mean(axis=0) * unit
    phasor = 2 * np.mean(mean_n * np.exp(-2j * np.pi * times))
    return e * phasor / (-1j * amplitude)


def apparent_density(n_top, freq, mu_of_n):
    def integrand(x):
        n = x * 1e16
        return response(omega_tau(n, freq, mu_of_n(n))).real
    top = n_top / 1e16
    parts = [0.0, 0.02 * top, 0.2 * top, top]
    return 1e16 * sum(quad(integrand, lo, hi, limit=200)[0]
                      for lo, hi in zip(parts[:-1], parts[1:]))


# Closed admittance, real form, potential profile and variants against network
n_test = 1e16
sigma_test, c_test = e * n_test * mobility, capacitance(n_test)
c_total_test = c_test * width * length
tau_test = c_test * length**2 / (4 * sigma_test)
network_error = 0.0
for w in (0.1, 0.6, 2.0, 10.0, 40.0):
    omega = w / tau_test
    y_net, v_net = network(sigma_test, c_test, omega)
    ratio = y_net / (1j * omega * c_total_test)
    network_error = max(network_error, abs(ratio / response(w) - 1))
    a2 = np.sqrt(2 * w)
    bottom = a2 * (np.cosh(a2) + np.cos(a2))
    assert abs(ratio.real - (np.sinh(a2) + np.sin(a2)) / bottom) < 5e-4
    assert abs(-ratio.imag - (np.sinh(a2) - np.sin(a2)) / bottom) < 5e-4
    middle = 1 - 0.5 * (v_net[199] + v_net[200])
    assert abs(middle - 1 / np.cosh(np.sqrt(1j * w))) < 1e-3
    y_open, _ = network(sigma_test, c_test, omega, drain=False)
    assert abs(y_open / (1j * omega * c_total_test) - response(4 * w)) < 1e-3
assert network_error < 1e-3

# Low- and high-frequency limits
z = sp.symbols("z")
low = sp.series(sp.tanh(z) / z, z, 0, 6).removeO()
inverse = sp.series(1 / low, z, 0, 6).removeO()
assert sp.expand(low).coeff(z, 4) == sp.Rational(2, 15)
assert sp.expand(inverse).coeff(z, 4) == -sp.Rational(1, 45)
w = 0.1
y_low, _ = network(sigma_test, c_test, w / tau_test)
drop = 1 - y_low.imag / (w / tau_test * c_total_test)
assert abs(drop / (2 * w**2 / 15) - 1) < 0.02
r_channel = length / (sigma_test * width)
assert abs((1 / y_low).real / (r_channel / 12) - 1) < 0.01
c_series = -1 / (w / tau_test * (1 / y_low).imag)
assert abs((c_total_test / c_series - 1) / (w**2 / 45) - 1) < 0.05
w = 400.0
y_high, _ = network(sigma_test, c_test, w / tau_test, cells=3000)
high_ratio = y_high.imag / (w / tau_test * c_total_test)
assert abs(high_ratio * np.sqrt(2 * w) - 1) < 1e-3

# Mode expansion
k_modes = (np.arange(200000) + 0.5) * np.pi
for w in (0.3, 3.0, 30.0):
    mode_sum = np.sum(2 / (k_modes**2 + 1j * w))
    assert abs(mode_sum - response(w)) < 1e-5

# Universal density deficit; the far tail uses the tested quadratic law
deficit_integral = sum(quad(lambda s: 1 - response(1 / s).real, lo, hi,
                            limit=200)[0]
                       for lo, hi in ((0, 0.1), (0.1, 2), (2, 50), (50, 1000)))
deficit_integral += 2 / 15 / 1000
assert abs(deficit_integral - np.pi / 6) < 1e-5

# Nonlinear time-domain solution at small amplitude
f_high = 1e6
linear = c_test * response(omega_tau(n_test, f_high))
small_signal = transient_response(n_test, 0.005, f_high)
assert abs(small_signal / linear - 1) < 3e-3
large_signal = transient_response(n_test, 0.050, f_high)

# Simulated split C-V sweep from off state to the working density
v_grid = np.linspace(-0.4, gate_voltage(n_work), 1600)
n_grid = np.array([density(v) for v in v_grid])
c_grid = e * np.gradient(n_grid, v_grid, edge_order=2)
assert np.max(np.abs(c_grid[2:-2] / capacitance(n_grid[2:-2]) - 1)) < 2e-3
frequencies = (1e4, 1e5, 1e6)
n_apparent = {}
for f in frequencies:
    om = 2 * np.pi * f
    c_measured = [network(e * n * mobility, c, om, cells=200)[0].imag
                  / (om * width * length) for n, c in zip(n_grid, c_grid)]
    swept = trapezoid(c_measured, v_grid) / e
    n_apparent[f] = apparent_density(n_work, f, lambda n: mobility)
    assert abs(swept / n_apparent[f] - 1) < 2e-3
n_one = 2 * np.pi * f_high * c_oxide * length**2 / (4 * e * mobility)
n_thermal = c_oxide * v_thermal / e
deficit = n_work - n_apparent[f_high]
deficit_estimate = np.pi / 6 * n_one - 2 / 15 * n_one**2 / n_work
assert 0 < deficit_estimate - deficit < n_thermal

# Contact resistance, checked with the network
sigma_work, c_work = e * n_work * mobility, capacitance(n_work)
c_total = c_work * width * length
w_work = omega_tau(n_work, f_high)
om = 2 * np.pi * f_high
y_work = 1j * om * c_total * response(w_work)
r_contact = 5e-3 / width
y_contact = y_work / (1 + y_work * r_contact / 2)
y_check, _ = network(sigma_work, c_work, om, r_contact=r_contact)
assert abs(y_check / y_contact - 1) < 1e-3

# Derived quantities for the example
peak = minimize_scalar(lambda x: response(x).imag, bounds=(0.5, 10),
                       method="bounded")
w_1 = brentq(lambda x: response(x).real - 0.99, 0.01, 5)
w_10 = brentq(lambda x: response(x).real - 0.90, 0.01, 5)
n_knee = 5e15
n_falling = apparent_density(n_work, f_high,
                             lambda n: mobility * n / (n + n_knee))
fermi_swing = fermi_voltage(n_work) - fermi_voltage(1e14)
trap_density = 1e12 * fermi_swing
field = e * n_work / (oxide_permittivity * eps0)
barrier = 2.5
exit_barrier = barrier - field * oxide_thickness
assert exit_barrier > 0
wkb = (4 * np.sqrt(2 * 0.3 * m0 * e) / (3 * hbar * field)
       * (barrier**1.5 - exit_barrier**1.5))
gamma = np.sqrt(om * c_work / sigma_work)
y_coarse, _ = network(sigma_work, c_work, om, cells=200)
y_fine, _ = network(sigma_work, c_work, om, cells=400)

print(f"L = {length*1e6:.0f} um, W = {width*1e6:.0f} um, T = {temperature:.0f} K")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"oxide: {oxide_thickness*1e9:.0f} nm, relative permittivity {oxide_permittivity:.1f}")
print(f"band mass = {mass/m0:.2f} m0, spin-valley degeneracy = {degeneracy}")
print(f"oxide capacitance = {c_oxide*100:.4f} uF/cm2")
print("n (1e12/cm2), V (V), Rs (kohm/sq), C (uF/cm2), omega*tau at 1 MHz:")
table = (3e15, 1e16, 2e16, n_work)
for n in table:
    print(f"  {n*1e-16:.1f}  {gate_voltage(n):.3f}  {1e-3/(e*n*mobility):.1f}"
          f"  {capacitance(n)*100:.4f}  {omega_tau(n, f_high):.3f}")
print("n (1e12/cm2), Cp/(CWL) at 10 kHz, 100 kHz, 1 MHz:")
for n in table:
    vals = "  ".join(f"{response(omega_tau(n, f)).real:.4f}" for f in frequencies)
    print(f"  {n*1e-16:.1f}  {vals}")
print(f"working density = {n_work*CM2:.2e} /cm2")
print(f"true total capacitance there = {c_total*1e12:.3f} pF")
print(f"tau there = {w_work/om*1e9:.2f} ns")
print(f"parallel capacitance at 1 MHz = {y_work.imag/om*1e12:.3f} pF")
print(f"series capacitance at 1 MHz = {-1e12/(om*(1/y_work).imag):.3f} pF")
print(f"conductance at 1 MHz = {y_work.real*1e6:.3f} uS")
print(f"channel resistance / 12 = {length/(12*sigma_work*width)*1e-3:.3f} kohm")
print(f"midpoint |u/vg| at 1 MHz = {1/abs(np.cosh(np.sqrt(1j*w_work))):.4f}")
print(f"Cp ratio, one contact floating = {response(4*w_work).real:.4f}")
print(f"1% loss: omega*tau = {w_1:.4f}, f = {w_1/w_work:.3f} MHz")
print(f"10% loss: omega*tau = {w_10:.4f}, f = {w_10/w_work:.3f} MHz")
print(f"loss peak: omega*tau = {peak.x:.3f}, G/(omega CWL) = {-peak.fun:.4f}")
print("f (kHz), apparent n (1e12/cm2), apparent mobility (cm2/Vs):")
for f in frequencies:
    mu_app = mobility * n_work / n_apparent[f]
    print(f"  {f/1e3:.0f}  {n_apparent[f]*1e-16:.4f}  {mu_app*1e4:.2f}")
print(f"n1 at 1 MHz = {n_one*CM2:.3e} /cm2")
print(f"density deficit at 1 MHz = {deficit*CM2:.3e} /cm2")
print(f"saturated deficit (pi/6)n1 = {np.pi/6*n_one*CM2:.3e} /cm2")
print(f"deficit estimate with finite-n term = {deficit_estimate*CM2:.3e} /cm2")
print(f"C_ox kT/e^2 = {n_thermal*CM2:.3e} /cm2")
print(f"saturated threshold shift for constant C at 1 MHz = {np.pi**2*f_high*length**2/(12*mobility):.4f} V")
print(f"deficit integral = {deficit_integral:.6f}, pi/6 = {np.pi/6:.6f}")
print(f"largest network-formula relative difference = {network_error:.1e}")
print(f"network mesh shift, 200 to 400 cells = {abs(y_coarse/y_fine-1):.1e}")
print(f"time-domain vs linear at n=1e12/cm2, 5 mV: {abs(small_signal/linear-1):.1e}")
print(f"same, 50 mV amplitude: {abs(large_signal/linear-1):.1e}")
print(f"Cp ratio with 5 kohm um contacts = {y_contact.imag/(om*c_total):.4f}")
print(f"0.5 um overlap per side / channel capacitance = {1e-6*c_oxide/(length*c_work):.4f}")
print(f"trap charge for 1e12/(eV cm2), n from 1e10/cm2 = {trap_density:.2e} /cm2")
print(f"apparent n, mobility falling below 5e11/cm2 = {n_falling*CM2:.3e} /cm2")
print(f"omega * momentum relaxation time = {om*mobility*mass/e:.1e}")
print(f"|gamma| * oxide thickness = {gamma*oxide_thickness:.1e}")
print(f"oxide field = {field*1e-8:.3f} MV/cm")
print(f"tunnelling exponent (2.5 eV barrier, 0.3 m0) = {wkb:.1f}")
print("checks complete")
```

Running it gives:

```
L = 40 um, W = 40 um, T = 300 K
mobility = 30 cm2/Vs
oxide: 20 nm, relative permittivity 8.0
band mass = 0.50 m0, spin-valley degeneracy = 4
oxide capacitance = 0.3542 uF/cm2
n (1e12/cm2), V (V), Rs (kohm/sq), C (uF/cm2), omega*tau at 1 MHz:
  0.3  0.043  693.5  0.2968  5.174
  1.0  0.392  208.1  0.3342  1.747
  2.0  0.864  104.0  0.3434  0.898
  4.0  1.789  52.0  0.3482  0.455
n (1e12/cm2), Cp/(CWL) at 10 kHz, 100 kHz, 1 MHz:
  0.3  0.9996  0.9658  0.3347
  1.0  1.0000  0.9959  0.7287
  2.0  1.0000  0.9989  0.9051
  4.0  1.0000  0.9997  0.9733
working density = 4.00e+12 /cm2
true total capacitance there = 5.571 pF
tau there = 72.45 ns
parallel capacitance at 1 MHz = 5.423 pF
series capacitance at 1 MHz = 5.546 pF
conductance at 1 MHz = 5.139 uS
channel resistance / 12 = 4.334 kohm
midpoint |u/vg| at 1 MHz = 0.9832
Cp ratio, one contact floating = 0.7136
1% loss: omega*tau = 0.2756, f = 0.605 MHz
10% loss: omega*tau = 0.9248, f = 2.032 MHz
loss peak: omega*tau = 2.541, G/(omega CWL) = 0.4172
f (kHz), apparent n (1e12/cm2), apparent mobility (cm2/Vs):
  10  3.9992  30.01
  100  3.9452  30.42
  1000  3.1961  37.55
n1 at 1 MHz = 1.852e+12 /cm2
density deficit at 1 MHz = 8.039e+11 /cm2
saturated deficit (pi/6)n1 = 9.697e+11 /cm2
deficit estimate with finite-n term = 8.553e+11 /cm2
C_ox kT/e^2 = 5.715e+10 /cm2
saturated threshold shift for constant C at 1 MHz = 0.4386 V
deficit integral = 0.523599, pi/6 = 0.523599
largest network-formula relative difference = 1.2e-04
network mesh shift, 200 to 400 cells = 5.6e-06
time-domain vs linear at n=1e12/cm2, 5 mV: 1.6e-04
same, 50 mV amplitude: 9.5e-04
Cp ratio with 5 kohm um contacts = 0.9727
0.5 um overlap per side / channel capacitance = 0.0254
trap charge for 1e12/(eV cm2), n from 1e10/cm2 = 1.60e+11 /cm2
apparent n, mobility falling below 5e11/cm2 = 2.901e+12 /cm2
omega * momentum relaxation time = 5.4e-08
|gamma| * oxide thickness = 6.7e-04
oxide field = 0.905 MV/cm
tunnelling exponent (2.5 eV barrier, 0.3 m0) = 139.7
checks complete
```
